# Implicit midpoint dynamics for Landau-Lifshitz-Gilbert spins: exact length and energy balance: verification in Python

```python
"""
Implicit midpoint rule for Landau-Lifshitz-Gilbert spin dynamics.

Result under test: with x = (m + m')/2 and d = m' - m, the step
    d = -gamma dt x cross B(x) + alpha x cross d
keeps every |m_i|, and for an energy E that is quadratic plus linear in m
    E(m') - E(m) = -(mu alpha / (gamma dt)) sum |d_i|^2,
which vanishes without damping.
Symbols: m unit spins, B = -(dE/dm)/mu field (T), mu moment (meV/T),
gamma gyromagnetic ratio (rad/(ps T)), alpha Gilbert damping, dt step (ps).
Energies are in meV. The lattice is a periodic honeycomb patch with rough
parameters in the regime of monolayer CrI3.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import root

MEV = const.e * 1e-3
MU_B = const.physical_constants["Bohr magneton"][0]
HBAR = const.hbar / MEV * 1e12            # meV ps
KB = const.k / MEV                        # meV/K
G_FACTOR = 2.0
GAMMA = G_FACTOR * MU_B / const.hbar * 1e-12
MU = 3.0 * MU_B / MEV                     # meV/T
SPIN = MU / (G_FACTOR * MU_B / MEV)
J_EX, K_AX, B_Z = 5.0, 0.25, 0.5          # meV, meV, T
A_LAT = 0.69                              # nm
CELLS = 6
DT, STEPS, ALPHA = 0.010, 2000, 0.02

# Honeycomb bonds: even index = sublattice A, odd index = sublattice B
bonds = []
for i in range(CELLS):
    for j in range(CELLS):
        a_site = 2 * (i * CELLS + j)
        for di, dj in ((0, 0), (-1, 0), (0, -1)):
            cell = ((i + di) % CELLS) * CELLS + (j + dj) % CELLS
            bonds.append((a_site, 2 * cell + 1))
bonds = np.array(bonds)
N = 2 * CELLS**2
ADJ = np.zeros((N, N))
ADJ[bonds[:, 0], bonds[:, 1]] = 1.0
ADJ[bonds[:, 1], bonds[:, 0]] = 1.0


def cross(a, b):
    return (a[:, [1, 2, 0]] * b[:, [2, 0, 1]]
            - a[:, [2, 0, 1]] * b[:, [1, 2, 0]])


def energy(m):
    """Energy from its definition, bond by bond."""
    exchange = -J_EX * np.sum(m[bonds[:, 0]] * m[bonds[:, 1]])
    return exchange - K_AX * np.sum(m[:, 2]**2) - MU * B_Z * np.sum(m[:, 2])


def field(m):
    b = (J_EX / MU) * (ADJ @ m)
    b[:, 2] += 2 * K_AX * m[:, 2] / MU + B_Z
    return b


def midpoint_step(m, dt, alpha, field_fn, passes=None, shift=0.0, tol=1e-14):
    """Return new spins, midpoint and number of iterations.

    passes: if given, stop after that many iterations without a test.
    shift: multiple of x taken off the field (T); it exerts no torque.
    """
    x = m
    for count in range(1, (passes or 1000) + 1):
        u = 0.5 * GAMMA * dt * (field_fn(x) - shift * x) + alpha * m
        u_dot_m = np.sum(u * m, axis=1, keepdims=True)
        u_sq = np.sum(u * u, axis=1, keepdims=True)
        x_new = (m - cross(m, u) + u * u_dot_m) / (1 + u_sq)
        change = np.max(np.abs(x_new - x))
        x = x_new
        if passes is None and change < tol:
            break
    else:
        if passes is None:
            raise RuntimeError("midpoint iteration did not converge")
    return 2 * x - m, x, count


def run(m, dt, steps, alpha, field_fn=field, energy_fn=energy, passes=None):
    energies, heats, counts, length_error = [energy_fn(m)], [], [], 0.0
    for _ in range(steps):
        new, _, count = midpoint_step(m, dt, alpha, field_fn, passes)
        heats.append(MU * alpha / (GAMMA * dt) * np.sum((new - m)**2))
        m = new
        energies.append(energy_fn(m))
        counts.append(count)
        norms = np.sqrt(np.sum(m * m, axis=1))
        length_error = max(length_error, np.max(np.abs(norms - 1)))
    return m, np.array(energies), np.array(heats), length_error, np.mean(counts)


def explicit_rate(m, alpha):
    """Landau-Lifshitz form, solved for dm/dt; valid for unit spins."""
    torque = cross(m, field(m))
    return -GAMMA / (1 + alpha**2) * (torque + alpha * cross(m, torque))


rng = np.random.default_rng(1)
start = np.array([0.4, 0.0, 1.0]) + 0.3 * rng.normal(size=(N, 3))
start /= np.linalg.norm(start, axis=1, keepdims=True)
up = np.tile([0.0, 0.0, 1.0], (N, 1))
excess = (energy(start) - energy(up)) / N

# Field against finite differences of the energy
for site, comp in ((0, 0), (7, 1), (20, 2)):
    bump = np.zeros((N, 3))
    bump[site, comp] = 0.01
    slope = (energy(start + bump) - energy(start - bump)) / 0.02
    assert abs(slope + MU * field(start)[site, comp]) < 1e-8

# One damped step against a general root finder on the defining equation
def residual(flat):
    new = flat.reshape(N, 3)
    mid, diff = (new + start) / 2, new - start
    return (diff + GAMMA * DT * cross(mid, field(mid))
            - ALPHA * cross(mid, diff)).ravel()

solution = root(residual, start.ravel(), tol=1e-13)
one_step = midpoint_step(start, DT, ALPHA, field)[0]
root_difference = np.max(np.abs(solution.x.reshape(N, 3) - one_step))
assert root_difference < 1e-9

# Undamped and damped runs
end_free, e_free, _, len_free, iter_free = run(start, DT, STEPS, 0.0)
drift_free = np.max(np.abs(e_free - e_free[0]))
assert len_free < 1e-12 and drift_free < 1e-8
end_damp, e_damp, heat, len_damp, _ = run(start, DT, STEPS, ALPHA)
balance = np.max(np.abs(np.diff(e_damp) + heat))
assert len_damp < 1e-12 and balance < 1e-10
assert np.all(np.diff(e_damp) < 0)

# General symmetric quadratic energy with a random static linear term
n_small = 5
mat = rng.normal(size=(3 * n_small, 3 * n_small))
mat = 0.5 * (mat + mat.T)
vec = rng.normal(size=3 * n_small)
small = rng.normal(size=(n_small, 3))
small /= np.linalg.norm(small, axis=1, keepdims=True)
random_run = run(small, 0.05, 300, 0.0,
                 lambda m: -(mat @ m.ravel() + vec).reshape(-1, 3) / MU,
                 lambda m: 0.5 * m.ravel() @ mat @ m.ravel() + vec @ m.ravel())
random_drift = np.max(np.abs(random_run[1] - random_run[1][0]))
assert random_drift < 1e-10 and random_run[3] < 1e-12

# Renormalised Heun scheme with the same step, for comparison
m = start.copy()
for _ in range(STEPS):
    k1 = explicit_rate(m, 0.0)
    k2 = explicit_rate(m + DT * k1, 0.0)
    m = m + 0.5 * DT * (k1 + k2)
    m /= np.linalg.norm(m, axis=1, keepdims=True)
heun_change = energy(m) - energy(start)
assert abs(heun_change) > 1e-3

# Truncated iterations keep length but not energy
truncated = {}
for passes in (1, 2, 4, 8):
    out = run(start, DT, 200, 0.0, passes=passes)
    truncated[passes] = np.max(np.abs(out[1] - out[1][0]))
    assert out[3] < 1e-12
assert truncated[1] > truncated[2] > truncated[4] > truncated[8]
assert truncated[1] > 1e-3

# Contraction bound from the norm of the linear field operator
operator = np.kron(J_EX * ADJ, np.eye(3)) / MU
operator += np.kron(np.eye(N), np.diag([0, 0, 2 * K_AX / MU]))
op_norm = np.linalg.norm(operator, 2)
q_bound = 0.5 * GAMMA * DT * op_norm
dt_limit = 2 / (GAMMA * op_norm)
iterates = [start] + [midpoint_step(start, DT, 0.0, field, passes=p)[1]
                      for p in range(1, 7)]
gaps = [np.linalg.norm(b - a) for a, b in zip(iterates, iterates[1:])]
q_measured = max(b / a for a, b in zip(gaps, gaps[1:]))
assert q_measured <= q_bound * (1 + 1e-6)

# A field along x itself changes the iteration, not the solution
plain = midpoint_step(start, 0.04, 0.0, field)
laplacian = midpoint_step(start, 0.04, 0.0, field, shift=3 * J_EX / MU)
assert np.max(np.abs(plain[0] - laplacian[0])) < 1e-12
assert laplacian[2] > plain[2]

# Trajectory error against a high-order integrator of the explicit form
t_end = 0.4
reference = solve_ivp(
    lambda t, y: explicit_rate(y.reshape(N, 3), ALPHA).ravel(),
    (0, t_end), start.ravel(), method="DOP853", rtol=1e-11, atol=1e-12)
target = reference.y[:, -1].reshape(N, 3)
path_error = {}
for dt_test in (0.010, 0.005, 0.0025):
    final = run(start, dt_test, round(t_end / dt_test), ALPHA)[0]
    path_error[dt_test] = np.max(np.abs(final - target))
order_ratio = path_error[0.005] / path_error[0.0025]
assert 3.8 < order_ratio < 4.2

# Very large step: energy is still kept
_, e_big, _, len_big, iter_big = run(start, 0.100, 100, 0.0)
drift_big = np.max(np.abs(e_big - e_big[0]))
assert drift_big < 1e-8 and len_big < 1e-12

# Phase of the fastest magnon: small staggered tilt of the two sublattices
tilt = 1e-4
omega_top = (6 * J_EX + 2 * K_AX + MU * B_Z) / (SPIN * HBAR)
m = up * np.sqrt(1 - tilt**2)
m[0::2, 0], m[1::2, 0] = tilt, -tilt
phases = [0.0]
for _ in range(50):
    m = midpoint_step(m, DT, 0.0, field)[0]
    phases.append(np.arctan2(m[0, 1], m[0, 0]))
phase_step = np.unwrap(phases)[-1] / 50
phase_formula = 2 * np.arctan(omega_top * DT / 2)
assert abs(phase_step / phase_formula - 1) < 1e-6
phase_lag = 1 - phase_step / (omega_top * DT)
assert abs(phase_lag / ((omega_top * DT)**2 / 12) - 1) < 0.1

# Quartic anisotropy: energy is no longer kept exactly
K_QUARTIC = 0.25


def energy_quartic(m):
    return energy(m) - K_QUARTIC * np.sum(m[:, 2]**4)


def field_quartic(m):
    b = field(m)
    b[:, 2] += 4 * K_QUARTIC * m[:, 2]**3 / MU
    return b


new, mid, _ = midpoint_step(start, DT, 0.0, field_quartic)
defect = energy_quartic(new) - energy_quartic(start)
defect_formula = -K_QUARTIC * np.sum(mid[:, 2] * (new - start)[:, 2]**3)
assert abs(defect - defect_formula) < 1e-10 and abs(defect) > 1e-7
coarse = run(start, 0.005, 100, 0.0, field_quartic, energy_quartic)[1]
fine = run(start, 0.0025, 200, 0.0, field_quartic, energy_quartic)[1][::2]
quartic_coarse = np.max(np.abs(coarse - coarse[0]))
quartic_fine = np.max(np.abs(fine - fine[0]))
quartic_ratio = quartic_coarse / quartic_fine
assert 3.6 < quartic_ratio < 4.4

# Sizes of neglected effects
def structure(k1, k2):
    return np.abs(1 + np.exp(1j * k1) + np.exp(1j * k2))


grid = 2 * np.pi * np.arange(CELLS) / CELLS
f_small = structure(*np.meshgrid(grid, grid)).ravel()
assert np.allclose(np.linalg.eigvalsh(ADJ),
                   np.sort(np.concatenate([f_small, -f_small])), atol=1e-7)
TEMP = 5.0
grid = 2 * np.pi * (np.arange(300) + 0.5) / 300
f_large = structure(*np.meshgrid(grid, grid))
bands = np.array([J_EX * (3 - f_large), J_EX * (3 + f_large)])
magnon = (bands + 2 * K_AX + MU * B_Z) / SPIN
thermal_loss = np.mean(1 / np.expm1(magnon / (KB * TEMP))) / SPIN
gap = (2 * K_AX + MU * B_Z) / SPIN

# Dipole sum over the honeycomb sheet, with a continuum tail beyond radius
radius = 60.0
n1, n2 = np.meshgrid(np.arange(-80, 81), np.arange(-80, 81))
inverse_cube = 0.0
for offset in (0.0, 1 / 3):
    p, q = n1 + offset, n2 + offset
    dist = np.sqrt(p * p + q * q + p * q)
    keep = (dist > 1e-9) & (dist < radius)
    inverse_cube += np.sum(dist[keep]**-3.0)
inverse_cube += 2 * np.pi * (4 / np.sqrt(3)) / radius
dipole = (0.75 * const.mu_0 / (4 * np.pi) * (3 * MU_B)**2
          * inverse_cube / (A_LAT * 1e-9)**3 / MEV)

# Single-ion gap: classical spin against the top two quantum levels
d_ion = K_AX / SPIN**2
quantum_ratio = d_ion * (SPIN**2 - (SPIN - 1)**2) / (2 * K_AX / SPIN)
J_SECOND = 0.4
k1, k2 = 0.01, 0.005
second = J_SECOND * (6 - 2 * (np.cos(k1) + np.cos(k2) + np.cos(k1 - k2)))
stiffness_share = second / (J_EX * (3 - structure(k1, k2)))

print(f"spins {N}, bonds {len(bonds)}, spin S = {SPIN:.2f}")
print(f"exchange J = {J_EX} meV, anisotropy K = {K_AX} meV")
print(f"static field = {B_Z} T, lattice constant = {A_LAT} nm")
print(f"moment = {MU:.5f} meV/T, gamma = {GAMMA:.5f} rad/(ps T)")
print(f"time step = {DT*1e3:.0f} fs, steps = {STEPS}, time = {DT*STEPS:.0f} ps")
print(f"start energy = {e_free[0]:.4f} meV")
print(f"start excess over aligned state = {excess:.3f} meV/spin")
print(f"start mean m_z = {start[:, 2].mean():.4f}")
print(f"one step, difference from root finder = {root_difference:.1e}")
print(f"undamped: max length error = {len_free:.1e}")
print(f"undamped: max energy error = {drift_free:.1e} meV")
print(f"undamped: mean iterations per step = {iter_free:.1f}")
print(f"undamped: final mean m_z = {end_free[:, 2].mean():.4f}")
print(f"renormalised Heun: energy change = {heun_change:.4g} meV")
print(f"random quadratic energy: max error = {random_drift:.1e} meV")
print(f"damping alpha = {ALPHA}")
print(f"damped: max length error = {len_damp:.1e}")
print(f"damped: final energy = {e_damp[-1]:.4f} meV")
print(f"damped: energy lost = {e_damp[0]-e_damp[-1]:.4f} meV")
print(f"damped: summed dissipation = {heat.sum():.4f} meV")
print(f"damped: max balance error per step = {balance:.1e} meV")
print(f"damped: final mean m_z = {end_damp[:, 2].mean():.4f}")
for passes, value in truncated.items():
    print(f"{passes} passes, 200 steps: max energy error = {value:.2e} meV")
print(f"field operator norm = {op_norm:.2f} T")
print(f"contraction bound = {q_bound:.4f}, measured = {q_measured:.4f}")
print(f"sufficient step limit = {dt_limit*1e3:.1f} fs")
print(f"40 fs step, neighbour-sum form: {plain[2]} iterations")
print(f"40 fs step, Laplacian form: {laplacian[2]} iterations")
for dt_test, value in path_error.items():
    print(f"path error at {t_end} ps, dt {dt_test*1e3:.1f} fs = {value:.3e}")
print(f"path error ratio on last halving = {order_ratio:.3f}")
print(f"100 fs step, 100 steps: energy error = {drift_big:.1e} meV")
print(f"100 fs step: mean iterations = {iter_big:.1f}")
print(f"fastest magnon = {omega_top:.3f} rad/ps = {omega_top*HBAR:.3f} meV")
print(f"fastest magnon: phase per 10 fs step = {phase_step:.5f} rad")
print(f"fastest magnon: relative phase lag = {100*phase_lag:.3f} %")
print(f"quartic constant = {K_QUARTIC} meV")
print(f"quartic: one-step energy defect = {defect:.4e} meV")
print(f"quartic: defect from formula = {defect_formula:.4e} meV")
print(f"quartic, 0.5 ps, 5 fs: max error = {quartic_coarse:.3e} meV")
print(f"quartic, 0.5 ps, 2.5 fs: max error = {quartic_fine:.3e} meV")
print(f"quartic: error ratio = {quartic_ratio:.3f}")
print(f"magnon gap = {gap:.4f} meV, kT at {TEMP:.0f} K = {KB*TEMP:.4f} meV")
print(f"neglected: thermal loss of moment = {100*thermal_loss:.2f} %")
print(f"neglected: dipolar anisotropy = {dipole:.4f} meV/spin")
print(f"neglected: dipolar share of K = {100*dipole/K_AX:.1f} %")
print(f"neglected: quantum/classical ion gap = {quantum_ratio:.4f}")
print(f"neglected: second-neighbour exchange = {J_SECOND} meV")
print(f"neglected: its share of J stiffness = {100*stiffness_share:.1f} %")
print("verified")
```

Output:

```
spins 72, bonds 108, spin S = 1.50
exchange J = 5.0 meV, anisotropy K = 0.25 meV
static field = 0.5 T, lattice constant = 0.69 nm
moment = 0.17365 meV/T, gamma = 0.17588 rad/(ps T)
time step = 10 fs, steps = 2000, time = 20 ps
start energy = -488.3330 meV
start excess over aligned state = 1.054 meV/spin
start mean m_z = 0.8489
one step, difference from root finder = 4.4e-16
undamped: max length error = 2.7e-14
undamped: max energy error = 3.4e-11 meV
undamped: mean iterations per step = 12.0
undamped: final mean m_z = 0.8489
renormalised Heun: energy change = 97.35 meV
random quadratic energy: max error = 6.3e-14 meV
damping alpha = 0.02
damped: max length error = 1.9e-14
damped: final energy = -561.6529 meV
damped: energy lost = 73.3198 meV
damped: summed dissipation = 73.3198 meV
damped: max balance error per step = 3.1e-13 meV
damped: final mean m_z = 0.9410
1 passes, 200 steps: max energy error = 7.78e+02 meV
2 passes, 200 steps: max energy error = 2.16e-01 meV
4 passes, 200 steps: max energy error = 3.69e-03 meV
8 passes, 200 steps: max energy error = 1.41e-07 meV
field operator norm = 89.26 T
contraction bound = 0.0785, measured = 0.0639
sufficient step limit = 127.4 fs
40 fs step, neighbour-sum form: 23 iterations
40 fs step, Laplacian form: 54 iterations
path error at 0.4 ps, dt 10.0 fs = 1.422e-02
path error at 0.4 ps, dt 5.0 fs = 3.571e-03
path error at 0.4 ps, dt 2.5 fs = 8.936e-04
path error ratio on last halving = 3.996
100 fs step, 100 steps: energy error = 2.5e-11 meV
100 fs step: mean iterations = 54.0
fastest magnon = 30.980 rad/ps = 20.391 meV
fastest magnon: phase per 10 fs step = 0.30735 rad
fastest magnon: relative phase lag = 0.788 %
quartic constant = 0.25 meV
quartic: one-step energy defect = 7.8216e-06 meV
quartic: defect from formula = 7.8216e-06 meV
quartic, 0.5 ps, 5 fs: max error = 7.238e-05 meV
quartic, 0.5 ps, 2.5 fs: max error = 1.815e-05 meV
quartic: error ratio = 3.988
magnon gap = 0.3912 meV, kT at 5 K = 0.4309 meV
neglected: thermal loss of moment = 0.63 %
neglected: dipolar anisotropy = 0.0377 meV/spin
neglected: dipolar share of K = 15.1 %
neglected: quantum/classical ion gap = 0.6667
neglected: second-neighbour exchange = 0.4 meV
neglected: its share of J stiffness = 48.0 %
verified
```
